**Oxygen-vacancy energies with and without the O2 molecule**

The program tests that the neutral vacancy energy of an oxide M_xO_y is `removal + (e_oxide - x*e_metal)/y` beside its metal and `removal + e_o2/2` in oxygen. Here `removal` is the defective minus the perfect supercell energy, and the other symbols are the energies of the oxide per formula unit, the metal per atom and the O2 molecule. Linear programming minimizes the energy of a closed set of phases with and without one defective cell, so no chemical potential is put in. For four stoichiometries the program asserts both formulas, the responses to the O2 and metal energies, and independence of the energy zero per oxygen atom. It also asserts the result for an oxygen-saturated metal, the gas partition functions against level sums, and the dilute vacancy fraction against a minimization over vacancy number. With rough parameters in the regime of HfO2 against Hf, the metal limit is 0.900 eV for both the PBE and the PBE0 energy of O2. The oxygen limit changes from 6.178 to 6.607 eV. Combining a rough measured oxide enthalpy with the calculated O2 energies brings the same 0.429 eV difference back into the metal limit.

## Program and output

```python
# Result under test: the neutral oxygen-vacancy formation energy of an oxide
# M_x O_y is independent of the O2 energy when the oxide coexists with metal M,
# but changes by half the O2 energy change when it coexists with O2 gas.
#   metal limit:  E_f = removal + (e_oxide - x*e_metal)/y
#   oxygen limit: E_f = removal + e_o2/2
# removal: defective minus perfect supercell energy, free O atom as zero.
# e_oxide, e_metal, e_o2: energies per formula unit, atom and molecule, in eV,
# relative to free atoms. A phase is (metal atoms, oxygen atoms, energy).
# The independent road minimizes the energy of a closed set of phases at fixed
# atom numbers, with and without one defective cell; no chemical potential
# is put in. Solid parameters are rough, in the regime of HfO2 against Hf.
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog
from scipy.special import gammaln
from pyscf import gto, dft, lib

lib.num_threads(1)
EV = const.e
CELL_UNITS = 32


def lowest_energy(phases, n_metal, n_oxygen):
    table = np.array(phases, dtype=float)
    result = linprog(table[:, 2], A_eq=table[:, :2].T,
                     b_eq=[n_metal, n_oxygen], bounds=(0, None),
                     method="highs")
    assert result.success
    return result.fun


def closed_system_cost(phases, defect, totals):
    """Energy cost of forcing one defective cell into a closed system."""
    whole = lowest_energy(phases, *totals)
    rest = lowest_energy(phases, totals[0] - defect[0],
                         totals[1] - defect[1])
    return defect[2] + rest - whole


def both_limits(x, y, e_metal, e_oxide, e_o2, defect_energy, zero=0.0):
    """Costs with excess metal and excess oxygen; zero shifts each O atom."""
    phases = [(1, 0, e_metal), (x, y, e_oxide + y * zero),
              (0, 2, e_o2 + 2 * zero)]
    n_o = CELL_UNITS * y - 1
    defect = (CELL_UNITS * x, n_o, defect_energy + n_o * zero)
    metal_rich = closed_system_cost(phases, defect,
                                    (100 * x + 100, 100 * y))
    oxygen_rich = closed_system_cost(phases, defect,
                                     (100 * x, 100 * y + 100))
    return np.array([metal_rich, oxygen_rich])


# General test on four stoichiometries with random energies.
rng = np.random.default_rng(4)
step = 0.3
for x, y in [(1, 1), (1, 2), (2, 3), (2, 5)]:
    em = -rng.uniform(2, 7)
    eo2 = -rng.uniform(4, 7)
    eox = x * em + y * eo2 / 2 - y * rng.uniform(2, 6)
    rem = rng.uniform(7, 12)
    ed = CELL_UNITS * eox + rem
    base = both_limits(x, y, em, eox, eo2, ed)
    formula = [rem + (eox - x * em) / y, rem + eo2 / 2]
    assert np.allclose(base, formula, atol=1e-6)
    o2_change = both_limits(x, y, em, eox, eo2 + step, ed) - base
    assert np.allclose(o2_change, [0, step / 2], atol=1e-6)
    metal_change = both_limits(x, y, em + step, eox, eo2, ed) - base
    assert np.allclose(metal_change, [-x * step / y, 0], atol=1e-6)
    shifted = both_limits(x, y, em, eox, eo2, ed, zero=1.7)
    assert np.allclose(shifted, base, atol=1e-6)

# Calculated O2 binding energies.
BOND = 1.21  # angstrom


def dft_energy(atoms, functional):
    mol = gto.M(atom=atoms, basis="def2-tzvp", spin=2, verbose=0)
    mf = dft.UKS(mol)
    mf.xc = functional
    mf.conv_tol = 1e-8
    mf.max_cycle = 80
    energy = mf.kernel()
    if not mf.converged:
        mf = mf.newton()
        energy = mf.kernel()
    assert mf.converged
    return energy


hartree = const.value("Hartree energy in eV")
binding = {}
for name in ("pbe", "pbe0"):
    atom = dft_energy("O 0 0 0", name)
    molecule = dft_energy(f"O 0 0 0; O 0 0 {BOND}", name)
    binding[name] = (2 * atom - molecule) * hartree
assert binding["pbe"] > binding["pbe0"] > 0

# Rough model parameters in the HfO2 regime, in eV.
e_metal, e_oxide, removal = -6.4, -23.2, 9.3
measured_heat = -12.0  # rough formation enthalpy per formula unit
defect_energy = CELL_UNITS * e_oxide + removal
mu_metal = (e_oxide - e_metal) / 2
limits, heat, mixed = {}, {}, {}
for name, bond_energy in binding.items():
    e_o2 = -bond_energy
    limits[name] = both_limits(1, 2, e_metal, e_oxide, e_o2, defect_energy)
    heat[name] = e_oxide - e_metal - e_o2
    mixed[name] = removal + e_o2 / 2 + measured_heat / 2
    gap = limits[name][1] - limits[name][0]
    assert abs(gap + heat[name] / 2) < 1e-6
    mixed_error = mixed[name] - limits[name][0]
    assert abs(mixed_error - (measured_heat - heat[name]) / 2) < 1e-6
assert abs(limits["pbe"][0] - limits["pbe0"][0]) < 1e-6
o2_spread = binding["pbe"] - binding["pbe0"]
rich_spread = limits["pbe0"][1] - limits["pbe"][1]
assert abs(rich_spread - o2_spread / 2) < 1e-6

# Metal saturated with oxygen instead of pure metal.
dissolved = 0.25       # O atoms per metal atom, rough
extra_binding = 0.3    # eV per O beyond the pure-metal limit, rough
e_saturated = e_metal + dissolved * (mu_metal - extra_binding)
saturated_cost = []
for name in binding:
    phases = [(1, 0, e_metal), (1, dissolved, e_saturated),
              (1, 2, e_oxide), (0, 2, -binding[name])]
    defect = (CELL_UNITS, 2 * CELL_UNITS - 1, defect_energy)
    saturated_cost.append(closed_system_cost(phases, defect, (200, 200)))
saturated_formula = removal + (e_oxide - e_saturated) / (2 - dissolved)
assert np.allclose(saturated_cost, saturated_formula, atol=1e-6)

# Ideal O2 gas: thermal part of its chemical potential per O atom.
T, P_TORR = 700.0, 1.0
kT_J = const.k * T
kT = kT_J / EV
mass_o = 15.995 * const.atomic_mass
mass_o2 = 2 * mass_o
inertia = mass_o / 2 * (BOND * 1e-10) ** 2
rot_unit = const.hbar ** 2 / (2 * inertia)
wave_number = 1600.0  # 1/cm, rough
quantum = const.h * const.c * wave_number * 100 / EV
wavelength = const.h / np.sqrt(2 * np.pi * mass_o2 * kT_J)
q_rot = kT_J / (2 * rot_unit)

odd_j = np.arange(1, 400, 2)
rot_sum = np.sum((2 * odd_j + 1)
                 * np.exp(-rot_unit * odd_j * (odd_j + 1) / kT_J))
assert abs(rot_sum / q_rot - 1) < 3e-3  # high-temperature limit
box = 20e-9
n = np.arange(1, 20001)
box_levels = const.h ** 2 * n ** 2 / (8 * mass_o2 * box ** 2)
box_sum = np.sum(np.exp(-box_levels / kT_J))
assert abs(box_sum * wavelength / box - 1) < 1e-3  # finite box
v = np.arange(200)
vib_sum = np.sum(np.exp(-v * quantum / kT))
assert abs(vib_sum * (1 - np.exp(-quantum / kT)) - 1) < 1e-10


def gas_shift(pressure_torr):
    pressure = pressure_torr * const.torr
    log_q = (np.log(kT_J / (pressure * wavelength ** 3)) + np.log(q_rot)
             - np.log(1 - np.exp(-quantum / kT)) + np.log(3))
    return -kT * log_q / 2


shift = gas_shift(P_TORR)
log_pressure = {}
for name in binding:
    needed = mu_metal + binding[name] / 2
    log_pressure[name] = (2 * (needed - shift) / kT / np.log(10)
                          + np.log10(P_TORR))
    assert abs(gas_shift(10 ** log_pressure[name]) - needed) < 1e-8

# Dilute vacancy fraction, tested by minimizing over the vacancy number.
cost_metal = limits["pbe"][0]
fraction = np.exp(-cost_metal / kT)
sites = 1e8
count = np.arange(0, 2001)
ways = (gammaln(sites + 1) - gammaln(count + 1)
        - gammaln(sites - count + 1))
best = count[np.argmin(count * cost_metal - kT * ways)]
assert abs(best - sites * fraction) <= 1.0  # integer vacancy number
log_fraction_rich = {name: -limits[name][1] / kT / np.log(10)
                     for name in binding}

# Sizes of further neglected effects, from rough parameters.
oxide_quantum = 0.050  # eV, vibration of O in the oxide
vib_oxide = 3 * (oxide_quantum / 2
                 + kT * np.log(1 - np.exp(-oxide_quantum / kT)))
soft_modes, softening = 12, 0.10
soft_shift = soft_modes * kT * np.log(1 - softening)
fermi, charge_level = 4.4, 3.8  # eV above the valence-band edge
charged_margin = 2 * (fermi - charge_level)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("O2 bond length used", BOND, "angstrom", 2)
show("Metal energy (rough)", e_metal, "eV/atom", 1)
show("Oxide energy (rough)", e_oxide, "eV/formula", 1)
show("O removal to free atom (rough)", removal, "eV", 1)
show("mu_O at metal limit, free-atom zero", mu_metal, "eV")
for name in ("pbe", "pbe0"):
    tag = name.upper()
    show(f"{tag} O2 binding energy", binding[name], "eV/molecule")
    show(f"{tag}-O2 oxide formation energy", heat[name], "eV/formula")
    show(f"{tag}-O2 vacancy, metal limit", limits[name][0], "eV")
    show(f"{tag}-O2 vacancy, oxygen limit", limits[name][1], "eV")
    show(f"{tag}-O2 mixed-scheme metal limit", mixed[name], "eV")
    show(f"{tag}-O2 log10(equilibrium p/Torr)", log_pressure[name], "(1)", 1)
    show(f"{tag}-O2 log10(O-rich fraction, 0 K energies)",
         log_fraction_rich[name], "(1)", 1)
show("Measured formation enthalpy (rough)", measured_heat, "eV/formula", 0)
show("O2 binding difference PBE-PBE0", o2_spread, "eV/molecule")
show("Oxygen-limit vacancy difference PBE0-PBE", rich_spread, "eV")
show("Temperature", T, "K", 0)
show("O2 pressure", P_TORR, "Torr", 1)
show("kT", kT, "eV", 4)
print(f"Metal-limit vacancy fraction: {fraction:.2e} per O site")
show("Factor in O-rich fraction from O2 change",
     np.exp(rich_spread / kT), "(1)", 0)
show("Dissolved O per metal atom (rough)", dissolved, "(1)", 2)
show("Extra binding of dissolved O (rough)", extra_binding, "eV", 1)
show("Metal-limit shift from dissolved O, no mixing entropy",
     saturated_cost[0] - cost_metal, "eV")
show("O2 vibration (rough)", wave_number, "1/cm", 0)
show("Thermal gas shift per O", shift, "eV")
show("O2 zero-point energy per O", quantum / 4, "eV")
show("Oxide O vibrational quantum (rough)", oxide_quantum, "eV")
show("Oxide O vibrational free energy", vib_oxide, "eV")
show("Softened modes (assumed)", soft_modes, "modes", 0)
show("Softening (assumed)", 100 * softening, "percent", 0)
show("Vacancy shift from soft modes", soft_shift, "eV")
show("Fermi level above valence edge (rough)", fermi, "eV", 1)
show("2+/0 level above valence edge (rough)", charge_level, "eV", 1)
show("2+ vacancy minus neutral vacancy", charged_margin, "eV", 1)
print("all assertions hold")
```

Output:

```
O2 bond length used: 1.21 angstrom
Metal energy (rough): -6.4 eV/atom
Oxide energy (rough): -23.2 eV/formula
O removal to free atom (rough): 9.3 eV
mu_O at metal limit, free-atom zero: -8.400 eV
PBE O2 binding energy: 6.244 eV/molecule
PBE-O2 oxide formation energy: -10.556 eV/formula
PBE-O2 vacancy, metal limit: 0.900 eV
PBE-O2 vacancy, oxygen limit: 6.178 eV
PBE-O2 mixed-scheme metal limit: 0.178 eV
PBE-O2 log10(equilibrium p/Torr): -62.6 (1)
PBE-O2 log10(O-rich fraction, 0 K energies): -44.5 (1)
PBE0 O2 binding energy: 5.386 eV/molecule
PBE0-O2 oxide formation energy: -11.414 eV/formula
PBE0-O2 vacancy, metal limit: 0.900 eV
PBE0-O2 vacancy, oxygen limit: 6.607 eV
PBE0-O2 mixed-scheme metal limit: 0.607 eV
PBE0-O2 log10(equilibrium p/Torr): -68.8 (1)
PBE0-O2 log10(O-rich fraction, 0 K energies): -47.6 (1)
Measured formation enthalpy (rough): -12 eV/formula
O2 binding difference PBE-PBE0: 0.857 eV/molecule
Oxygen-limit vacancy difference PBE0-PBE: 0.429 eV
Temperature: 700 K
O2 pressure: 1.0 Torr
kT: 0.0603 eV
Metal-limit vacancy fraction: 3.31e-07 per O site
Factor in O-rich fraction from O2 change: 1218 (1)
Dissolved O per metal atom (rough): 0.25 (1)
Extra binding of dissolved O (rough): 0.3 eV
Metal-limit shift from dissolved O, no mixing entropy: 0.043 eV
O2 vibration (rough): 1600 1/cm
Thermal gas shift per O: -0.929 eV
O2 zero-point energy per O: 0.050 eV
Oxide O vibrational quantum (rough): 0.050 eV
Oxide O vibrational free energy: -0.029 eV
Softened modes (assumed): 12 modes
Softening (assumed): 10 percent
Vacancy shift from soft modes: -0.076 eV
Fermi level above valence edge (rough): 4.4 eV
2+/0 level above valence edge (rough): 3.8 eV
2+ vacancy minus neutral vacancy: 1.2 eV
all assertions hold
```
